# Density, kinetic energy and correlation energy of Hooke's atom at ω = 1/2

Two electrons move in a harmonic well and repel each other through the full Coulomb interaction. In atomic units ($\hbar=m=e^2/4\pi\epsilon_0=1$), without relativity,

$$H=\sum_{i=1}^{2}\left(-\tfrac12\nabla_i^2+\tfrac12\omega^2r_i^2\right)+\frac1{r_{12}} .$$

From part (b) onwards $\omega=\tfrac12$, so the oscillator quantum is 13.606 eV. Algebra is in atomic units; numbers are in eV and Å, and the main results are also given in hartree. Answer all parts.

## (a) The ground state

**Question.** Separate the problem and look for a relative wavefunction that is a Gaussian times $1+au$, with $u=r_{12}$. For which $\omega$ does it exist? Show that it gives the ground state, and find the energy.

**Answer.** Let $\mathbf R=(\mathbf r_1+\mathbf r_2)/2$ and $\mathbf u=\mathbf r_1-\mathbf r_2$. Then $\nabla_{1,2}=\tfrac12\nabla_R\pm\nabla_u$. In the sum of squares the cross terms cancel, so $\nabla_1^2+\nabla_2^2=\tfrac12\nabla_R^2+2\nabla_u^2$. Also $r_1^2+r_2^2=2R^2+u^2/2$. Hence

$$H=\left[-\tfrac14\nabla_R^2+\omega^2R^2\right]+\left[-\nabla_u^2+\tfrac14\omega^2u^2+\frac1u\right].$$

The first bracket is an oscillator with ground state $e^{-\omega R^2}$ and energy $3\omega/2$. For an s-wave, write the relative function as $\chi(u)/u$:

$$-\chi''+V\chi=\varepsilon\chi,\qquad V=\tfrac14\omega^2u^2+\frac1u .$$

Put $\chi=p\,e^{-\omega u^2/4}$. Differentiating twice gives $\chi''=(p''-\omega up'-\tfrac12\omega p+\tfrac14\omega^2u^2p)e^{-\omega u^2/4}$, and the quadratic potential cancels:

$$-p''+\omega u p'+\tfrac12\omega p+\frac pu=\varepsilon p .$$

With $p=u+au^2$, the powers of $u$ require

- $u^0$: $1-2a=0$;
- $u^1$: $\tfrac32\omega+a=\varepsilon$;
- $u^2$: $\tfrac52\omega a=\varepsilon a$.

Therefore $a=\tfrac12$, and the last two conditions give $\omega=a=\tfrac12$, $\varepsilon=\tfrac54$. At any other $\omega$ this form fails.

To see that this is the lowest s-state, write any admissible trial function as $\eta=\chi g$, which is possible because $\chi>0$ for $u>0$. Then

$$\eta'^2=(\chi\chi'g^2)'-\chi\chi''g^2+\chi^2g'^2 .$$

The total derivative integrates to zero, since $\eta$ vanishes at the origin and decays at infinity. Using $-\chi''=(\varepsilon-V)\chi$,

$$\int_0^\infty(\eta'^2+V\eta^2)\,du=\varepsilon\int_0^\infty\eta^2du+\int_0^\infty\chi^2g'^2du\ \ge\ \varepsilon\int_0^\infty\eta^2du .$$

Higher angular momenta add the positive term $l(l+1)/u^2$ and so lie higher. The total energy is $E=\tfrac34+\tfrac54=2$, or 54.423 eV. Since $R^2/2+u^2/8=(r_1^2+r_2^2)/4$,

$$\Psi=N\left(1+\tfrac12r_{12}\right)e^{-(r_1^2+r_2^2)/4}.$$

This is symmetric under exchange, so the spin state is the singlet. The coefficient $\tfrac12$ comes from cancelling the $1/u$ singularity: it is the electron-electron cusp.

## (b) The density

**Question.** Normalize $\Psi$ and find the density $n(r)$ in closed form.

**Answer.** Define $I_m=\int_0^\infty u^me^{-u^2/4}du$. Integration by parts gives $I_{m+2}=2(m+1)I_m$. From $I_0=\sqrt\pi$ and $I_1=2$,

$$I_2=2\sqrt\pi,\quad I_3=8,\quad I_4=12\sqrt\pi,\quad I_5=64,\quad I_6=120\sqrt\pi .$$

The change to $(\mathbf R,\mathbf u)$ has unit Jacobian, and $|\Psi|^2=N^2(1+u+u^2/4)e^{-R^2-u^2/4}$. Thus

$$N^{-2}=\pi^{3/2}\,4\pi\left(I_2+I_3+\tfrac14I_4\right)=4\pi^{5/2}D,\qquad D=8+5\sqrt\pi .$$

The density counts both electrons:

$$n(r)=2N^2e^{-r^2/2}\int d^3r'\,e^{-r'^2/2}\left(1+s+\tfrac14s^2\right),\qquad s=|\mathbf r-\mathbf r'| .$$

The integral is $(2\pi)^{3/2}$ times an average over a normal distribution with unit variance in each direction. There $\langle s^2\rangle=r^2+3$. For $M=\langle s\rangle$, take $\mathbf s$ as the integration variable. The angular integral of $e^{\mathbf r\cdot\mathbf s}$ is $4\pi\sinh(rs)/(rs)$, so

$$M=\frac1{\sqrt{2\pi}\,r}\int_0^\infty s^2\left[e^{-(s-r)^2/2}-e^{-(s+r)^2/2}\right]ds .$$

Substitute $s=t+r$ in the first term and $s=-t-r$ in the second. Both acquire the integrand $(t+r)^2e^{-t^2/2}$, the first over $t>-r$ and the second over $t<-r$. In their difference the even part $t^2+r^2$ survives on $(-r,r)$, while the odd part $2rt$ gives $4re^{-r^2/2}$. Let

$$g=e^{-r^2/2},\quad \mathcal E=\mathrm{erf}(r/\sqrt2),\quad c=\sqrt{2/\pi},\quad A=\int_0^re^{-t^2/2}dt=\sqrt{\pi/2}\,\mathcal E .$$

Since $\int_0^rt^2e^{-t^2/2}dt=A-rg$, the difference is $2(A-rg)+2r^2A+4rg=2(1+r^2)A+2rg$, and

$$M=\left(r+\frac1r\right)\mathcal E+c\,g .$$

The prefactor is $P=2N^2(2\pi)^{3/2}=\sqrt2/(\pi D)$. The density is therefore

$$\boxed{n(r)=\frac{\sqrt2}{\pi D}e^{-r^2/2}B(r),\quad B=\frac74+\frac{r^2}4+\left(r+\frac1r\right)\mathrm{erf}\frac r{\sqrt2}+\sqrt{\frac2\pi}\,e^{-r^2/2}}$$

At the centre $\mathcal E/r\to c$, so $n(0)=P(7/4+2c)$. With $P=0.18015$ Å$^{-3}$ this is 0.603 Å$^{-3}$. At 0.5, 1.0 and 2.0 Å the density is 0.438, 0.153 and 0.0013 Å$^{-3}$.

## (c) The interacting energy components

**Question.** Find the kinetic energy $T$, the confinement energy $V_{\rm ext}$ and the repulsion $V_{ee}$, and check them with a virial relation.

**Answer.** The Gaussian in $R$ gives $\langle R^2\rangle=\tfrac32$. The radial norm in $u$ is $D$, so

$$\langle u^2\rangle=\frac{I_4+I_5+I_6/4}D=\frac{64+42\sqrt\pi}D .$$

The confinement energy is

$$V_{\rm ext}=\tfrac18\left\langle2R^2+\tfrac12u^2\right\rangle=\frac38+\frac{64+42\sqrt\pi}{16D}=\frac{14+9\sqrt\pi}{2D},$$

where $6D=48+30\sqrt\pi$ was used. The repulsion is

$$V_{ee}=\left\langle\frac1u\right\rangle=\frac{I_1+I_2+I_3/4}D=\frac{4+2\sqrt\pi}D .$$

Subtracting both from $E=2=4D/(2D)$ gives

$$T=\frac{10+7\sqrt\pi}{2D}.$$

For the check, contract all lengths by a factor $\lambda$. The energy becomes $\lambda^2T+\lambda V_{ee}+\lambda^{-2}V_{\rm ext}$, which must be stationary at $\lambda=1$:

$$2T+V_{ee}-2V_{\rm ext}=0 .$$

The numerators over $2D$ are $20+14\sqrt\pi$, $8+4\sqrt\pi$ and $-(28+18\sqrt\pi)$, whose sum is zero. Numerically,

$$T=18.0797,\quad V_{\rm ext}=24.1675,\quad V_{ee}=12.1755\ \text{eV}.$$

## (d) The noninteracting kinetic energy

**Question.** Construct the Kohn–Sham system with density $n$. Fix its eigenvalue by requiring $v_s-v_{\rm ext}\to0$ at infinity. Reduce $T_s$ to known quantities plus one positive radial integral.

**Answer.** Put both electrons in $\varphi=\sqrt{n/2}$. This orbital satisfies a one-electron Schrödinger equation with

$$v_s=\varepsilon_s+\frac{\nabla^2\varphi}{2\varphi}.$$

Because $\varphi$ has no node, the argument of part (a), with gradients replacing derivatives, shows that it is the ground orbital of $v_s$.

Let $L=n'/n=-r+B'/B$. Since $\varphi'/\varphi=L/2$,

$$\frac{\nabla^2\varphi}\varphi=\frac{L'}2+\frac{L^2}4+\frac Lr .$$

At large $r$, $B\simeq\frac{r^2}4(1+4/r+\dots)$, so $L=-r+2/r-4/r^2+O(r^{-3})$. The three terms are $-\tfrac12$, $\tfrac{r^2}4-1+\tfrac2r$ and $-1$, up to $O(r^{-2})$. Thus

$$v_s=\varepsilon_s+\frac{r^2}8-\frac54+\frac1r+O(r^{-2}),$$

and $\varepsilon_s=\tfrac54$, or 34.014 eV. This equals $E(2)-E(1)=2-\tfrac34$, the energy difference between the two-electron and one-electron wells.

Each electron has kinetic energy $\tfrac12\int|\nabla\varphi|^2d^3r$, and $|\nabla\varphi|^2=|\nabla n|^2/(8n)$. Hence

$$T_s=\frac18\int\frac{|\nabla n|^2}n\,d^3r=\frac18\int nL^2\,d^3r .$$

This formula relies on the whole density coming from a single real spatial orbital, here doubly occupied. Write $X=\int nr^2d^3r=8V_{\rm ext}$ and $J=\int n(B'/B)^2d^3r$. Expanding the square,

$$8T_s=X-2\int nr\frac{B'}Bd^3r+J .$$

The middle integral follows by parts. The boundary terms vanish, and $(r^3g)'=(3r^2-r^4)g$:

$$4\pi P\int_0^\infty r^3gB'\,dr=-4\pi P\int_0^\infty(3r^2-r^4)gB\,dr=X-6 ,$$

because $n$ integrates to 2. Therefore

$$\boxed{T_s=\frac32-V_{\rm ext}+\frac J8,\qquad J=4\pi P\int_0^\infty r^2g\,\frac{B'^2}B\,dr}$$

with $B'=r/2+(1-1/r^2)\mathcal E+cg/r$. As a limiting check, constant $B$ would give a Gaussian density with $X=6$, $J=0$ and $T_s=\tfrac34$, the value for two electrons in $\varphi\propto e^{-r^2/4}$.

## (e) The Hartree energy and the quadratures

**Question.** Find the number of electrons $Q(r)$ inside radius $r$, express the Hartree energy $U=\tfrac12\iint nn'/|\mathbf r-\mathbf r'|$ through it, and evaluate $U$, $J$ and $T_s$.

**Answer.** Four integrals from 0 to $r$ are needed. In this list $g$ and $\mathcal E$ inside an integral have argument $s$.

- $\int s^2g\,ds=A-rg$.
- $\int s^4g\,ds=-r^3g+3(A-rg)$.
- Since $(s^3+s)g=-[(s^2+3)g]'$ and $\mathcal E'=cg$, $\int(s^3+s)g\mathcal E\,ds=-(r^2+3)g\mathcal E+c\int(s^2+3)e^{-s^2}ds$.
- The last term of $B$ gives $c\int s^2e^{-s^2}ds$.

The two remaining integrals combine to

$$c\int_0^r(2s^2+3)e^{-s^2}ds=c\left[-re^{-r^2}+4\int_0^re^{-s^2}ds\right]=2\sqrt2\,\mathrm{erf}(r)-c\,re^{-r^2}.$$

Weighting the first two by $\tfrac74$ and $\tfrac14$, and using $4\pi P=4\sqrt2/D$,

$$Q=\frac{4\sqrt2}D\left[\frac52A-\left(\frac{5r}2+\frac{r^3}4\right)g-(r^2+3)g\mathcal E+2\sqrt2\,\mathrm{erf}(r)-c\,re^{-r^2}\right].$$

At infinity the bracket tends to $(5\sqrt\pi+8)/(2\sqrt2)$, so $Q\to2$, as it must. Inside 1 Å there are 1.21 electrons.

For spherical charge, the angular average of $1/|\mathbf r-\mathbf r'|$ is the inverse of the larger radius. Counting each pair of shells once, from the outer shell, removes the factor $\tfrac12$:

$$U=\int_0^\infty4\pi r\,n(r)Q(r)\,dr .$$

$B$ is even in $r$ and $Q$ is odd, so the integrands of $U$ and $J$ are both even. They are also analytic near the real axis and decay as Gaussians times powers. The error of a trapezoidal sum with step $h$ is the sum of the integrand's Fourier components at nonzero multiples of $2\pi/h$, which falls exponentially in $1/h$. A step of half a bohr, 0.26459 Å, is ample. Both integrands vanish at $r=0$. The terms, with the step included, are:

| $r$ (Å) | $U$ (eV) | $J/8$ (eV) |
|---|---|---|
| 0.2646 | 0.31063 | 0.00941 |
| 0.5292 | 3.23468 | 0.08704 |
| 0.7938 | 7.80551 | 0.18467 |
| 1.0584 | 8.53124 | 0.18448 |
| 1.3229 | 5.29703 | 0.11056 |
| 1.5875 | 2.11871 | 0.04441 |
| 1.8521 | 0.59314 | 0.01266 |
| 2.1167 | 0.12218 | 0.00264 |
| 2.3813 | 0.01898 | 0.00041 |
| 2.6459 | 0.00225 | 0.00005 |

Later terms add about 0.0002 eV to $U$. The sums are $U=28.0345$ eV and $J/8=0.6363$ eV. Therefore

$$T_s=40.8171-24.1675+0.6363=17.2859\ \text{eV}=0.635\ \text{hartree}.$$

The numerical check confirms $U$ by a Fourier-space integral and $T_s$ by diagonalizing the Kohn–Sham problem.

## (f) Exchange and correlation

**Question.** Define and evaluate $E_x$, $T_c$ and $E_c$. Explain the signs of $T_c$ and $E_c$.

**Answer.** In the Kohn–Sham state each electron has density $n/2$, and the spatial function is the product $\varphi(\mathbf r_1)\varphi(\mathbf r_2)$. Its repulsion is

$$\iint\frac{\varphi^2(\mathbf r)\varphi^2(\mathbf r')}{|\mathbf r-\mathbf r'|}d^3r\,d^3r'=\frac14\iint\frac{nn'}{|\mathbf r-\mathbf r'|}d^3r\,d^3r'=\frac U2 .$$

By definition this repulsion is $U+E_x$, so $E_x=-U/2$. For two electrons in one orbital, exchange does nothing but remove each electron's repulsion with itself. Numerically,

$$E_x=-\tfrac12(28.0345)=-14.017\ \text{eV}=-0.515\ \text{hartree}.$$

The kinetic part of correlation is

$$T_c=T-T_s=18.0797-17.2859=0.794\ \text{eV}=0.029\ \text{hartree}.$$

The correlation energy is what remains of $E$ after $T_s+V_{\rm ext}+U+E_x$:

$$E_c=T_c+V_{ee}-\frac U2=0.7938+12.1755-14.0173=-1.048\ \text{eV}=-0.0385\ \text{hartree}.$$

All terms here use the exact density. The quantity $E-E_{\rm HF}$ is defined differently, because the Hartree–Fock energy belongs to the Hartree–Fock density.

Both signs follow from variational arguments at fixed density:

- The Kohn–Sham state minimizes $\langle T+\sum_iv_s(\mathbf r_i)\rangle$. Among states with density $n$ the potential term is the same, so the Kohn–Sham state has the least kinetic energy, and $T_c\ge0$.
- $\Psi$ minimizes $\langle H\rangle$. Among states with density $n$ the confinement energy is the same, so $\Psi$ minimizes kinetic energy plus repulsion. Comparison with the Kohn–Sham state gives $T+V_{ee}\le T_s+U/2$, hence $E_c\le0$.

Correlation lowers the repulsion by 1.842 eV, from $U/2$ to $V_{ee}$, at a kinetic cost of 0.794 eV.

## (g) A check through the correlation potential

**Question.** Let $v_c=v_s-v_{\rm ext}-v_H-v_x$, where $v_H$ is the Hartree potential. Show for this system that

$$E_c+T_c=-\int n\,\mathbf r\cdot\nabla v_c\,d^3r ,$$

and compare the two sides numerically.

**Answer.** For two electrons sharing one spatial orbital $E_x=-U/2$, and $\delta U/\delta n=v_H$. Hence $v_x=-v_H/2$, up to a constant that the gradient removes, and $v_s=v_{\rm ext}+\tfrac12v_H+v_c$. Three integrals are needed.

1. Contracting the Kohn–Sham orbital by $\lambda$ changes its energy to $\lambda^2T_s+\int n(\mathbf r)v_s(\mathbf r/\lambda)d^3r$. Stationarity at $\lambda=1$ gives $\int n\,\mathbf r\cdot\nabla v_s\,d^3r=2T_s$.
2. The external potential is quadratic, so $\int n\,\mathbf r\cdot\nabla v_{\rm ext}\,d^3r=2V_{\rm ext}$.
3. Gauss's law gives $v_H'=-Q/r^2$, so $\int n\,\mathbf r\cdot\nabla v_H\,d^3r=-\int4\pi rnQ\,dr=-U$.

Therefore

$$-\int n\,\mathbf r\cdot\nabla v_c\,d^3r=-2T_s+2V_{\rm ext}-\tfrac12U .$$

The virial relation of part (c) replaces $2V_{\rm ext}$ by $2T+V_{ee}$. The right side becomes $2T_c+V_{ee}-U/2=T_c+E_c$, as required.

The energy components give $-1.0479+0.7938=-0.2541$ eV. The integral, with $v_s$ computed from the second derivative of the closed-form density, also gives $-0.2541$ eV. The scope of this check is limited. Item 1 holds for any nodeless density once $v_s$ is built from it, and $-U/2$ enters both sides through the same integrand. The agreement therefore confirms that the expression for $v_s$ is consistent with the quadrature for $T_s$, and that the closed-form density reproduces $2V_{\rm ext}=2T+V_{ee}$; it is not an independent test of $U$.

## Values computed for the example and the checks

```
oscillator quantum                 13.6057 eV
D = 8 + 5 sqrt(pi)                 16.86227 (no unit)
density prefactor sqrt2/(pi D)     0.18015 1/A^3
relative energy, diagonalization   34.0142 eV
relative energy, exact 5/4         34.0142 eV
total energy, exact                54.4228 eV
density at r = 0                   0.60276 1/A^3
density at r = 0.5 A               0.43768 1/A^3
density at r = 1.0 A               0.15268 1/A^3
density at r = 1.5 A               0.02252 1/A^3
density at r = 2.0 A               0.00133 1/A^3
electrons inside 1 A               1.2081
rms radius of the density          0.9974 A
T, interacting kinetic energy      18.0797 eV
Vext, confinement energy           24.1675 eV
Vee, electron repulsion            12.1755 eV
trapezoidal step                   0.26459 A
terms: r (A), term of U (eV), term of J/8 (eV)
  0.2646  0.31063  0.00941
  0.5292  3.23468  0.08704
  0.7938  7.80551  0.18467
  1.0584  8.53124  0.18448
  1.3229  5.29703  0.11056
  1.5875  2.11871  0.04441
  1.8521  0.59314  0.01266
  2.1167  0.12218  0.00264
  2.3813  0.01898  0.00041
  2.6459  0.00225  0.00005
  2.9105  0.00020  0.00000
  3.1751  0.00001  0.00000
  3.4397  0.00000  0.00000
  3.7042  0.00000  0.00000
U, sum of terms                    28.0345 eV
U, Fourier space                   28.0345 eV
J/8, sum of terms                  0.6363 eV
3/2 hartree                        40.8171 eV
Kohn-Sham eigenvalue, numerical    34.0142 eV
Ts, Kohn-Sham diagonalization      17.2859 eV
Ts = 17.2859 eV = 0.63525 hartree
Ex = -14.0173 eV = -0.51513 hartree
Ec = -1.0479 eV = -0.03851 hartree
Tc = 0.7938 eV = 0.02917 hartree
Ec + Tc, from components           -0.2541 eV
Ec + Tc, from virial integral      -0.2541 eV
```
